\section*{Injection dependence of the lifetime at a single recombination level}

\section*{The question}

A uniform, non-degenerate semiconductor contains a density $N_t$ of identical defects, each with one level at energy $E_t$ that is either empty or filled by one electron. In equilibrium the carrier densities are $n_0$ and $p_0$, with $n_0p_0=n_i^2$, and the Fermi level is $E_F$. Steady illumination raises the densities to $n=n_0+\Delta$ and $p=p_0+\Delta$, with $\Delta>0$.

Using the same $\Delta$ for both carriers assumes that the charge stored on the defects changes negligibly. The capture coefficients $c_n$, $c_p$, the temperature $T$ and the doping are held fixed. Any degeneracy factor of the defect is absorbed in an effective $E_t$. Write
\[
\tau_{n0}=\frac{1}{N_tc_n},\qquad \tau_{p0}=\frac{1}{N_tc_p},\qquad \tau=\frac{\Delta}{U},
\]
where $U$ is the net recombination rate per volume. The algebra contains no $\hbar$, $e$ or $m$, so it reads the same in atomic units, with $kT$ an energy. Numbers are in eV, cm$^{-3}$ and $\mu$s.

\section*{Part (a)}

\textbf{Question.} Starting from capture and emission at the defect, derive $U$ in terms of $n$ and $p$.

\textbf{Answer.} Let $f$ be the filled fraction of the defects. Electrons are captured at the rate $N_tc_nn(1-f)$ and emitted at the rate $N_te_nf$. Holes are captured at the rate $N_tc_ppf$ and emitted at the rate $N_te_p(1-f)$.

In equilibrium each process balances its own reverse. The equilibrium occupancy satisfies $f_0/(1-f_0)=e^{(E_F-E_t)/kT}$, so
\begin{align*}
e_n&=c_nn_0\frac{1-f_0}{f_0}=c_nn_1, & n_1&=n_0e^{(E_t-E_F)/kT},\\
e_p&=c_pp_0\frac{f_0}{1-f_0}=c_pp_1, & p_1&=p_0e^{(E_F-E_t)/kT}.
\end{align*}
Thus $n_1$ and $p_1$ are the carrier densities that would exist if the Fermi level lay at $E_t$, and $n_1p_1=n_0p_0=n_i^2$. The emission coefficients are assumed to keep these values under illumination.

In steady state $f$ is constant, so net electron capture equals net hole capture:
\[
c_n[n(1-f)-n_1f]=c_p[pf-p_1(1-f)].
\]
Collecting the terms in $f$ gives
\[
f=\frac{c_nn+c_pp_1}{D},\qquad 1-f=\frac{c_nn_1+c_pp}{D},\qquad
D=c_n(n+n_1)+c_p(p+p_1).
\]
Insert these in the electron rate. The terms $c_nnn_1$ cancel:
\begin{align*}
U&=N_tc_n\,\frac{n(c_nn_1+c_pp)-n_1(c_nn+c_pp_1)}{D}
=\frac{N_tc_nc_p(np-n_i^2)}{D}.
\end{align*}
Dividing numerator and denominator by $N_tc_nc_p$ gives the Shockley--Read--Hall rate
\begin{equation}
U=\frac{np-n_i^2}{\tau_{p0}(n+n_1)+\tau_{n0}(p+p_1)}.
\label{srh}
\end{equation}

\section*{Part (b)}

\textbf{Question.} Find $\tau(\Delta)$ and prove that it has no interior maximum or minimum. Interpret its two limits.

\textbf{Answer.} With $N=n_0+p_0$,
\[
np-n_i^2=(n_0+\Delta)(p_0+\Delta)-n_0p_0=\Delta(N+\Delta).
\]
The factor $\Delta$ cancels in $\tau=\Delta/U$, leaving
\begin{align}
\tau(\Delta)&=\frac{A+B\Delta}{N+\Delta},\label{moebius}\\
A&=\tau_{p0}(n_0+n_1)+\tau_{n0}(p_0+p_1),\qquad B=\tau_{p0}+\tau_{n0}.\nonumber
\end{align}
At fixed doping $A$, $B$ and $N$ do not depend on $\Delta$. The quotient rule gives
\begin{equation}
\frac{d\tau}{d\Delta}=\frac{B(N+\Delta)-(A+B\Delta)}{(N+\Delta)^2}
=\frac{BN-A}{(N+\Delta)^2}.
\label{slope}
\end{equation}
The numerator is a constant and the denominator is positive. The slope therefore has one sign for all $\Delta>0$: $\tau$ rises strictly, falls strictly, or, if $BN=A$, is constant. The constant case has to be included in the word ``monotonic''.

The limits are $\tau_L=A/N$ for $\Delta\to0$ and $\tau_H=B$ for $\Delta\to\infty$. In terms of them
\begin{equation}
\tau(\Delta)=\frac{N\tau_L+\Delta\,\tau_H}{N+\Delta},
\label{mean}
\end{equation}
a weighted mean that is halfway between the limits at $\Delta=N$. At high injection both carrier densities are close to $\Delta$ and emission is negligible. A defect then waits $1/(c_n\Delta)$ for an electron and $1/(c_p\Delta)$ for a hole. These times add, which is why $\tau_H=\tau_{n0}+\tau_{p0}$.

\section*{Part (c)}

\textbf{Question.} Find the condition that decides between rising and falling, and express it as a condition on $E_t$. Examine strongly p-type material, and intrinsic material with $\tau_{n0}=\tau_{p0}$.

\textbf{Answer.} Expand the numerator of (\ref{slope}):
\begin{align*}
BN-A&=(\tau_{p0}+\tau_{n0})(n_0+p_0)-\tau_{p0}(n_0+n_1)-\tau_{n0}(p_0+p_1)\\
&=\tau_{p0}(p_0-n_1)+\tau_{n0}(n_0-p_1).
\end{align*}
The two brackets are related. Since $p_1=n_0p_0/n_1$,
\[
n_0-p_1=n_0\Bigl(1-\frac{p_0}{n_1}\Bigr)=-\frac{n_0}{n_1}(p_0-n_1),
\]
and therefore
\begin{equation}
BN-A=(p_0-n_1)\Bigl(\tau_{p0}-\tau_{n0}\frac{n_0}{n_1}\Bigr).
\label{factor}
\end{equation}
The lifetime rises if this product is positive, falls if it is negative, and is constant if it is zero.

To find the energies of the zeros, use $n_1=n_0e^{(E_t-E_F)/kT}$. The first factor vanishes at $E_t=E_F+kT\ln(p_0/n_0)$. If $E_i$ is the Fermi level of the intrinsic material, $n_0=n_ie^{(E_F-E_i)/kT}$ and $p_0=n_ie^{-(E_F-E_i)/kT}$, so $kT\ln(p_0/n_0)=-2(E_F-E_i)$. The two zeros are
\begin{equation}
E_1=2E_i-E_F,\qquad E_2=E_F+kT\ln\frac{\tau_{n0}}{\tau_{p0}}.
\label{window}
\end{equation}
The first factor is positive for $E_t<E_1$ and the second for $E_t>E_2$. Both are positive if $E_2<E_t<E_1$, and both are negative if $E_1<E_t<E_2$. Hence \emph{the lifetime rises if and only if $E_t$ lies strictly between $E_1$ and $E_2$, whichever is the higher}. It is constant on either edge and falls outside.

\emph{Strongly p-type material.} Neglecting $n_0$,
\[
\tau_L\simeq\tau_{n0}\Bigl(1+\frac{p_1}{p_0}\Bigr)+\tau_{p0}\frac{n_1}{p_0}.
\]
For a deep level with $p_1\ll p_0$ and a negligible last term, $\tau_L\simeq\tau_{n0}$: holes are plentiful and only the electron has to be waited for. Injection makes the wait for a hole matter as well, and the lifetime rises towards $\tau_{n0}+\tau_{p0}$, provided $\tau_{p0}>\tau_{n0}p_1/p_0$; if $c_p\gg c_n$ this can fail even for small $p_1/p_0$, and the lifetime then falls slightly.

The other terms explain the falling cases. A level near the conduction band has large $n_1$, so a captured electron may be emitted again before a hole arrives. Extra holes make completion of the process more likely. A level near the valence band has large $p_1/p_0=f_0/(1-f_0)$, so a sizeable fraction of the defects is already filled in the dark and cannot take an electron. Extra holes empty some of them. On this side of the window the lifetime falls when the dark filling $f_0$ exceeds $c_n/(c_n+c_p)$, the filling at high injection; if $c_p\gg c_n$, a small $f_0$ is enough.

\emph{Intrinsic material with $\tau_{n0}=\tau_{p0}$.} Here $E_F=E_i$, so $E_1=E_2=E_i$ and the window has no width. The lifetime is constant for $E_t=E_i$ and falls for every other level.

\section*{Part (d)}

\textbf{Question.} A boron-doped silicon wafer at 300 K has $p_0=10^{15}$ cm$^{-3}$ and contains $10^{11}$ cm$^{-3}$ of iron. Compare two states of the wafer: all the iron interstitial (Fe$_i$), or all of it in iron--boron pairs (FeB). Use $c=\sigma v$ with $v=2\times10^7$ cm/s for both carriers, a gap of 1.12 eV, band densities $N_c=N_v=3\times10^{19}$ cm$^{-3}$, and
\begin{center}
\begin{tabular}{lccc}
 & $E_t-E_v$ (eV) & $\sigma_n$ (cm$^2$) & $\sigma_p$ (cm$^2$)\\
Fe$_i$ & 0.38 & $4\times10^{-14}$ & $7\times10^{-17}$\\
FeB & 0.89 & $3\times10^{-14}$ & $2\times10^{-15}$
\end{tabular}
\end{center}
Find the direction of each curve, their limits and crossing, and the doping at which the FeB curve changes direction.

\textbf{Answer.} With $kT=0.02585$ eV and energies measured from the valence band,
\[
E_F=kT\ln(N_v/p_0)=0.2665\ \text{eV},\qquad E_i=0.5600\ \text{eV}.
\]
The upper edge is the same for both defects: $E_1=1.1200-0.2665=0.8535$ eV.

For Fe$_i$, $\tau_{n0}=1/(10^{11}\times4\times10^{-14}\times2\times10^{7}\ \text{s}^{-1})=12.5\ \mu$s, and likewise $\tau_{p0}=7143\ \mu$s. The lower edge is $0.2665+0.02585\ln(12.5/7143)=0.102$ eV. The level at 0.38 eV is inside the window, so the lifetime rises.

For FeB, $\tau_{n0}=16.67\ \mu$s and $\tau_{p0}=250\ \mu$s, with a lower edge at 0.1965 eV. The level at 0.89 eV is above the window, so the lifetime falls.

Here $n_0=1.4\times10^5$ cm$^{-3}$ is negligible beside $p_0$. For Fe$_i$, $p_1=1.24\times10^{13}$ cm$^{-3}$ and the $n_1$ term is negligible. For FeB, $n_1=4.105\times10^{15}$ cm$^{-3}$ and $p_1$ is negligible. Thus
\begin{align*}
\text{Fe}_i:\quad \tau_L&=12.5(1+0.0124)=12.7\ \mu\text{s}, & \tau_H&=7155\ \mu\text{s},\\
\text{FeB}:\quad \tau_L&=16.67+250(4.105)=1043\ \mu\text{s}, & \tau_H&=267\ \mu\text{s}.
\end{align*}
Equation (\ref{mean}) then gives
\begin{center}
\begin{tabular}{ccc}
$\Delta$ (cm$^{-3}$) & Fe$_i$ ($\mu$s) & FeB ($\mu$s)\\
$10^{12}$ & 19.8 & 1042\\
$10^{14}$ & 662 & 972\\
$10^{15}$ & 3584 & 655\\
$10^{16}$ & 6506 & 337
\end{tabular}
\end{center}
Equating the two weighted means gives the crossing:
\[
\Delta_\times=N\,\frac{\tau_L^{\rm FeB}-\tau_L^{{\rm Fe}_i}}{\tau_H^{{\rm Fe}_i}-\tau_H^{\rm FeB}}
=10^{15}\,\frac{1042.87-12.66}{7155.36-266.67}=1.50\times10^{14}\ \text{cm}^{-3},
\]
where both lifetimes are $942\ \mu$s. Every lifetime here scales as $1/N_t$, so $\Delta_\times$ does not depend on the iron density, provided it is the same in both states.

For FeB the second factor in (\ref{factor}) is positive throughout p-type doping, because $n_1$ far exceeds $n_0\tau_{n0}/\tau_{p0}$. The direction therefore changes at $p_0=n_1=4.1\times10^{15}$ cm$^{-3}$: the curve falls at lower doping and rises at higher doping.

\section*{Part (e)}

\textbf{Question.} Trapped charge makes $\Delta p$ differ from $\Delta n$. For Fe$_i$, examine the hole lifetime $\Delta p/U$ at the given iron density and at $N_t=2\times10^{14}$ cm$^{-3}$, keeping $p_0=10^{15}$ cm$^{-3}$. Does monotonicity survive?

\textbf{Answer.} Neutrality requires $\Delta p=\Delta n+N_t(f-f_0)$. For an estimate neglect $n_0$, $n_1$, $p_1$ and $f_0$. Then $f=c_nn/(c_nn+c_pp)$ and $U=N_tc_ppf$, so
\begin{align*}
\frac{\Delta n}{U}&=\frac{c_nn+c_pp}{N_tc_nc_pp}=\tau_{n0}+\tau_{p0}\frac{\Delta n}{p},\qquad
\frac{N_tf}{U}=\frac{1}{c_pp}=\tau_{p0}\frac{N_t}{p},\\
\frac{\Delta p}{U}&=\tau_{n0}+\tau_{p0}\frac{\Delta n+N_t}{p},\qquad p=p_0+\Delta n+N_tf.
\end{align*}
At low injection $f\simeq c_n\Delta n/(c_pp_0)$, so $\Delta p$ exceeds $\Delta n$ by the fraction $N_tc_n/(c_pp_0)$. With $c_n/c_p=571$ and $N_t=10^{11}$ cm$^{-3}$ this is about 6\%. The full neutrality equation, solved for $\Delta n$ from $10^{10}$ to $10^{16}$ cm$^{-3}$, gives at most 5.5\%, and both the electron and the hole lifetime still rise throughout.

At $N_t=2\times10^{14}$ cm$^{-3}$ the defects fill while $\Delta n$ is still much smaller than $N_t$. Up to the minimum given below, $p$ in the last formula grows by about $0.8N_t$, or 16\%, while the numerator grows by less than 4\%, so the hole lifetime first falls. The numerator $\Delta n+N_t$ is the smaller of the two, so it grows by the larger fraction once $dp/d\Delta n$ drops below $p/(\Delta n+N_t)$, about 5.6 here. This happens as the filling begins to saturate, while $p$ still grows mostly through filling, and from there the lifetime rises. The full solution starts at $0.710\ \mu$s for $\Delta n=10^9$ cm$^{-3}$, has a minimum of $0.636\ \mu$s near $7\times10^{12}$ cm$^{-3}$, and reaches $3.54\ \mu$s at $10^{17}$ cm$^{-3}$. Monotonicity fails for the hole lifetime, so the theorem does not carry over to $\Delta p/U$ without the equal-excess assumption. The electron lifetime $\Delta n/U$ still rises throughout this range.

\section*{Part (f)}

\textbf{Question.} How far can the results of part (d) be carried over to a real wafer?

\textbf{Answer.} The material parameters are illustrative values for iron in silicon. The FeB electron cross section is about ten times larger than published fits, which give a few $10^{-15}$ cm$^2$. With $\sigma_n=3\times10^{-15}$ cm$^2$ the FeB limits become $1193$ and $417\ \mu$s and the crossing $1.75\times10^{14}$ cm$^{-3}$, while the doping at which the curve changes direction stays the same. A level 0.26 eV below the conduction band, also found in the literature, lowers that doping to $1.3\times10^{15}$ cm$^{-3}$, close to the doping of this wafer. The doping is at the low end for solar-cell wafers, for which $10^{16}$ cm$^{-3}$ is a rough typical value; at that doping this model makes the FeB lifetime rise. One assumption that can fail is that one level acts alone. If half the iron is in each form, the two rates add, and the lifetime climbs from $39\ \mu$s at $\Delta=10^{12}$ cm$^{-3}$ to a maximum of about $1180\ \mu$s near $5\times10^{14}$ cm$^{-3}$, then drops to $528\ \mu$s at $10^{17}$ cm$^{-3}$. Even a small unpaired remainder matters: with 1\% of the iron interstitial, the low-injection lifetime is about $575\ \mu$s instead of $1043\ \mu$s, and the curve first rises to a maximum near $4\times10^{13}$ cm$^{-3}$. Comparing the initial slopes of the two inverse lifetimes shows that the curve falls from the start only if all but about 0.0016\% of the iron is paired. The strictly falling FeB curve of part (d) therefore requires almost complete pairing, which a real wafer at this doping is not expected to reach and which strong illumination undoes by splitting the pairs. The commonly used equilibrium ratio $[\mathrm{FeB}]/[\mathrm{Fe}_i]\approx10^{-23}\,\mathrm{cm}^3\,p_0\,e^{0.65\,\mathrm{eV}/kT}$ leaves about 0.1\% unpaired, for which the curve rises from $950$ to $1022\ \mu$s near $1.4\times10^{13}$ cm$^{-3}$ before it falls. Radiative and Auger recombination, with rough coefficients $B_r=5\times10^{-15}$ cm$^3$/s, $C_n=3\times10^{-31}$ and $C_p=10^{-31}$ cm$^6$/s, add the inverse lifetime $(B_r+C_nn+C_pp)(N+\Delta)$. This shortens the Fe$_i$ lifetime by 3.8\% at $\Delta=10^{15}$ cm$^{-3}$, relative to defect recombination alone, and makes the total lifetime peak at about 4.8 ms near $4\times10^{15}$ cm$^{-3}$. Constant Auger coefficients omit the Coulomb enhancement at these densities, which would lower the peak by roughly 10 to 20\% and move it to between $2\times10^{15}$ and $3\times10^{15}$ cm$^{-3}$, depending on the parametrisation used. Surface recombination is left out and not estimated.

The doping at which FeB changes direction is sensitive because $n_1$ is exponential in the level's depth. An error of 0.02 eV changes it by a factor of 2.2 at 300 K. At 350 K, with the depth below the conduction band fixed and $N_c\propto T^{3/2}$, it becomes $1.8\times10^{16}$ cm$^{-3}$. By contrast, degeneracy of the holes changes $p$ by 0.013\% at $1.1\times10^{16}$ cm$^{-3}$.

\section*{Values computed for the example and the checks}
\begin{verbatim}
random cases: 300, rising 134, falling 166
T = 300 K, kT = 0.02585 eV, gap = 1.12 eV
Nc = 3.0e+19, Nv = 3.0e+19 cm^-3, speed = 2.0e+07 cm/s
ni = 1.174e+10 cm^-3, p0 = 1.0e+15, n0 = 1.377e+05 cm^-3
defect density Nt = 1.0e+11 cm^-3
EF = 0.2665 eV, Ei = 0.5600 eV above valence band
Fe_i: level 0.380 eV, sigma_n 4.0e-14, sigma_p 7.0e-17 cm^2
Fe_i: n1 = 1.111e+07, p1 = 1.240e+13 cm^-3
Fe_i: tau_n0 = 12.50 us, tau_p0 = 7142.86 us
Fe_i: window 0.1024 to 0.8535 eV, inside: True
Fe_i: tau low 12.66 us, tau high 7155.36 us
FeB: level 0.890 eV, sigma_n 3.0e-14, sigma_p 2.0e-15 cm^2
FeB: n1 = 4.105e+15, p1 = 3.356e+04 cm^-3
FeB: tau_n0 = 16.67 us, tau_p0 = 250.00 us
FeB: window 0.1965 to 0.8535 eV, inside: False
FeB: tau low 1042.87 us, tau high 266.67 us
delta (cm^-3), tau Fe_i (us), tau FeB (us)
  1e+12  19.79  1042.09
  1e+13  83.37  1035.18
  1e+14  661.99  972.30
  1e+15  3584.01  654.77
  1e+16  6506.02  337.23
curves cross at delta = 1.496e+14 cm^-3, tau = 941.9 us
FeB turns from falling to rising at p0 = 4.105e+15 cm^-3
Fe_i trapped charge: largest dp/dn - 1 = 5.54 %
Fe_i trapped charge: electron lifetime shift 0.009 %
heavy Fe_i, Nt = 2.0e+14 cm^-3: hole lifetime
  start 0.710, minimum 0.636, end 3.542 us
  minimum at dn = 7.08e+12 cm^-3
radiative B = 5.0e-15 cm^3/s
Auger Cn = 3.0e-31, Cp = 1.0e-31 cm^6/s
they cut Fe_i lifetime at delta = 1.0e+15 by 3.79 %
Fe_i total lifetime peaks at 4.00e+15 cm^-3, 4805 us
half Fe_i, half FeB: peak at 4.97e+14 cm^-3, 1181 us
  at 1e+12: 38.8 us, at 1e+17: 528.2 us
degeneracy correction at p = 1.1e+16 cm^-3: 0.0130 %
FeB critical doping at 350 K: 1.844e+16 cm^-3
level error 0.02 eV changes it by factor 2.17
\end{verbatim}
